# Half-Select Disturb and the Voltage Scale of Resistive Switching: test program

```python
# Result under test: a cell with switching time t(V) = t0*exp(-V/V0), written at
# Vw in a V/2 crossbar and keeping its progress between pulses, survives N
# half-select pulses only if V0 < Vw/(2 ln N).
# Symbols: V0 voltage scale (V), Vw write bias (V), N number of pulses,
# x switching progress (0 to 1), lever = barrier lowering in eV per volt.
# Hopping model: charge number z, hop length a, gap L, barrier Ea, attempt rate nu.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

write_bias = 2.0
half_bias = write_bias / 2
n_pulses = 10**6
log_n = math.log(n_pulses)
bound = write_bias / (2 * log_n)


def growth(x):
    """State dependence of the switching speed: it speeds up as x grows."""
    return 0.2 + x


def count_pulses(scale, v_write=write_bias, v_half=half_bias, margin=1.0):
    """Apply half-select pulses one by one until the cell has switched."""
    needed = quad(lambda x: 1 / growth(x), 0, 1)[0]
    width = margin * needed * math.exp(-v_write / scale)
    dose = width * math.exp(v_half / scale)
    x, count = 0.0, 0
    while x < 1.0 and count < 3 * 10**6:
        x += dose * growth(x)
        count += 1
    return count


def close(value, target, rel):
    return abs(value / target - 1) < rel


# Line voltages and number of half-selects in one write pass over a small array
# (one write pulse per cell, no erase pulses)
size = 6
hits = np.zeros((size, size), dtype=int)
for i in range(size):
    for j in range(size):
        rows = np.full(size, write_bias / 2)
        cols = np.full(size, write_bias / 2)
        rows[i], cols[j] = write_bias, 0.0
        cell = rows[:, None] - cols[None, :]
        assert cell[i, j] == write_bias
        assert np.count_nonzero(cell == 0) == (size - 1)**2
        hits += (cell == half_bias)
assert np.all(hits == 2 * (size - 1))
array_side = 1024
rewrites = n_pulses / (2 * (array_side - 1))

# The bound, checked by explicit pulse counting (one pulse is 1e-6 of the total)
count_bound = count_pulses(bound)
assert close(count_bound, n_pulses, 1e-5)
assert count_pulses(1.01 * bound) < n_pulses < count_pulses(0.99 * bound)
count_70, count_80 = count_pulses(0.070), count_pulses(0.080)
assert close(count_70, math.exp(half_bias / 0.070), 1e-5)
assert close(count_80, math.exp(half_bias / 0.080), 1e-4)

# Strong enough relaxation between pulses removes the accumulation limit
dose, kept, x = 0.01, 0.9, 0.0
peak = 0.0
for _ in range(10000):
    x += dose
    peak = max(peak, x)
    x *= kept
assert peak < 1 and close(peak, dose / (1 - kept), 1e-6)

# Margins: longer pulse, wire loss, selector
margin = 10.0
bound_margin = write_bias / (2 * math.log(margin * n_pulses))
assert close(count_pulses(bound_margin, margin=margin), n_pulses, 1e-5)
wire_loss = 0.1
bound_wire = (half_bias - wire_loss) / log_n
assert close(count_pulses(bound_wire, v_write=write_bias - wire_loss),
             n_pulses, 1e-5)
soft_scale = 0.100
cell_limit = write_bias - soft_scale * log_n
assert close(count_pulses(soft_scale, v_half=cell_limit), n_pulses, 1e-5)


# Random memoryless switching
def random_bound(pulses, write_fail, disturb):
    ratio = pulses * math.log(1 / write_fail) / -math.log1p(-disturb)
    return write_bias / (2 * math.log(ratio))


rng = np.random.default_rng(7)
cells, few, fail_try, disturb_try = 40000, 1000, 0.01, 0.1
trial_scale = random_bound(few, fail_try, disturb_try)
tau_full = math.exp(-write_bias / trial_scale)
tau_half = math.exp(-half_bias / trial_scale)
pulse = tau_full * math.log(1 / fail_try)
failed = np.mean(rng.exponential(tau_full, cells) > pulse)
alive = np.ones(cells, dtype=bool)
chance = -math.expm1(-pulse / tau_half)
for _ in range(few):
    alive &= rng.random(cells) > chance
disturbed = 1 - alive.mean()
assert abs(failed - fail_try) < 0.0025      # five standard errors
assert abs(disturbed - disturb_try) < 0.0075
error_target = 1e-6
bound_random = random_bound(n_pulses, error_target, error_target)

# Ion hopping in a TiO2 gap (rough typical parameters)
k_ev = const.k / const.e
temp, hot_temp = 300.0, 358.0
z, hop_nm, gap_nm, barrier, attempt = 2, 0.3, 3.0, 1.0, 1e13


def hop_time(volt, kelvin, lever, height=barrier):
    """Mean time of one net hop: forward minus backward rate."""
    forward = math.exp(-(height - lever * volt) / (k_ev * kelvin))
    backward = math.exp(-(height + lever * volt) / (k_ev * kelvin))
    return 1 / (attempt * (forward - backward))


lever_gap = z * hop_nm / (2 * gap_nm)
scale_gap = 2 * k_ev * temp * gap_nm / (z * hop_nm)
step = 1e-4
slope = (math.log(hop_time(1.5 + step, temp, lever_gap))
         - math.log(hop_time(1.5 - step, temp, lever_gap))) / (2 * step)
assert close(-1 / slope, scale_gap, 1e-3)   # backward hops are the remainder
count_gap = hop_time(1, temp, lever_gap) / hop_time(2, temp, lever_gap)
assert close(count_gap, math.exp(half_bias / scale_gap), 2e-3)
cell_limit_gap = write_bias - scale_gap * log_n
assert cell_limit_gap < 0

# Gap that meets the bound by field alone; bound recovered from hop rates
def excess(scale):
    lever = k_ev * temp / scale
    return math.log(hop_time(half_bias, temp, lever)
                    / hop_time(write_bias, temp, lever)) - log_n


assert close(brentq(excess, 0.05, 0.12), bound, 1e-9)
gap_needed = bound * z * hop_nm / (2 * k_ev * temp)
lever_bound = z * hop_nm / (2 * gap_needed)
write_time = hop_time(write_bias, temp, lever_bound)
half_time = hop_time(half_bias, temp, lever_bound)
assert close(half_time / write_time, n_pulses, 1e-6)
back_fraction = math.exp(-2 * lever_bound * half_bias / (k_ev * temp))

# Retention if the exponential law is continued to zero bias
escape_time = math.exp(barrier / (k_ev * temp)) / attempt
assert close(escape_time / write_time, n_pulses**2, 1e-6)
ten_years = 10 * const.Julian_year
bound_keep = write_bias / math.log(ten_years / write_time)
tall = k_ev * temp * math.log(attempt * ten_years)
assert close(hop_time(write_bias, temp, k_ev * temp / bound_keep, tall),
             write_time, 1e-6)
assert bound_keep < bound

# Warm use with the pulse set at 300 K, and Joule heating of an ohmic cell
count_warm = hop_time(half_bias, hot_temp, lever_bound) / write_time
assert count_warm < n_pulses
rise_full = 400.0
rise_half = rise_full * (half_bias / write_bias)**2
heated_write = hop_time(write_bias, temp + rise_full, lever_gap)
heated_half = hop_time(half_bias, temp + rise_half, lever_gap)
count_heated = heated_half / heated_write
assert count_heated > 1000 * count_gap
scale_heated = half_bias / math.log(count_heated)

# Field and electron tunnelling at 1 V through a 1 eV barrier (WKB)
breakdown = 3.0
field_gap = 10 * write_bias / gap_nm        # 1 V/nm = 10 MV/cm
field_needed = 10 * write_bias / gap_needed
electron_barrier = 1.0
kappa = math.sqrt(2 * const.m_e * electron_barrier * const.e) / const.hbar * 1e-9


def transmission(length):
    profile = quad(lambda s: math.sqrt(
        max(electron_barrier - half_bias * s, 0) / electron_barrier), 0, 1)[0]
    return math.exp(-2 * kappa * length * profile)


assert close(math.log(transmission(gap_nm)), -4 * kappa * gap_nm / 3, 1e-6)

print(f"write bias: {write_bias:.1f} V; half-select bias: {half_bias:.1f} V")
print(f"half-select pulses N: {n_pulses:.0e}; ln N: {log_n:.4f}")
print(f"bound on V0: {1e3*bound:.2f} mV")
print(f"bound per decade of time: {1e3*bound*math.log(10):.1f} mV")
print(f"pulses counted to switching at the bound: {count_bound}")
print(f"pulses counted at V0 = 70 mV: {count_70}")
print(f"pulses counted at V0 = 80 mV: {count_80}")
print(f"array side: {array_side} cells; write passes for N: {rewrites:.0f}")
print(f"relaxing cell: step {dose}, kept {kept}, peak progress {peak:.3f}")
print(f"pulse {margin:.0f} times longer: V0 below {1e3*bound_margin:.1f} mV")
print(f"wire loss {wire_loss:.1f} V: V0 below {1e3*bound_wire:.1f} mV")
print(f"random switching, both error targets: {error_target:.0e}")
print(f"random switching: V0 below {1e3*bound_random:.1f} mV")
print(f"Monte Carlo write failures: {failed:.4f} (target {fail_try})")
print(f"Monte Carlo disturbed cells: {disturbed:.4f} (target {disturb_try})")
print(f"V0 = {1e3*soft_scale:.0f} mV: cell limit at half-select "
      f"{cell_limit:.3f} V")
print(f"selector must then take: {half_bias-cell_limit:.3f} V")
print(f"TiO2 gap: z = {z}, a = {hop_nm} nm, L = {gap_nm} nm")
print(f"barrier: {barrier:.1f} eV; attempt rate: {attempt:.0e} 1/s")
print(f"temperature: {temp:.0f} K; kT: {1e3*k_ev*temp:.2f} meV")
print(f"barrier lowering in the 3 nm gap: {lever_gap:.3f} eV per V")
print(f"V0 of the 3 nm gap, isothermal: {1e3*scale_gap:.1f} mV")
print(f"pulses survived, isothermal: {count_gap:.1f}")
print(f"isothermal write time at 2 V: {hop_time(2, temp, lever_gap):.2f} s")
print(f"exponential-law cell limit, 3 nm gap: {cell_limit_gap:.2f} V")
print(f"gap needed by field alone: {gap_needed:.3f} nm")
print(f"barrier lowering in that gap: {lever_bound:.3f} eV per V")
print(f"its switching time at 2 V: {1e9*write_time:.2f} ns")
print(f"its switching time at 1 V: {1e3*half_time:.2f} ms")
print(f"its zero-bias mean one-way hop time: {escape_time/3600:.2f} h")
print(f"V0 for ten-year mean one-way hop time, same pulse: {1e3*bound_keep:.1f} mV")
print(f"backward/forward hop ratio at 1 V: {back_fraction:.1e}")
print(f"pulses survived at {hot_temp:.0f} K, 300 K pulse: {count_warm:.2e}")
print(f"assumed heating: {rise_full:.0f} K at 2 V, {rise_half:.0f} K at 1 V")
print(f"heated 3 nm gap, write time: {1e9*heated_write:.1f} ns")
print(f"heated 3 nm gap, time at 1 V: {1e3*heated_half:.1f} ms")
print(f"heated 3 nm gap, pulses survived: {count_heated:.2e}")
print(f"heated 3 nm gap, effective V0: {1e3*scale_heated:.1f} mV")
print(f"rough breakdown field (input): {breakdown:.0f} MV/cm")
print(f"field at 2 V, 3 nm gap: {field_gap:.1f} MV/cm")
print(f"field at 2 V, needed gap: {field_needed:.1f} MV/cm")
print(f"fields over breakdown: {field_gap/breakdown:.1f} and "
      f"{field_needed/breakdown:.1f}")
print(f"electron barrier for tunnelling: {electron_barrier:.1f} eV")
print(f"WKB transmission at 1 V, 3 nm gap: {transmission(gap_nm):.1e}")
print(f"WKB transmission at 1 V, needed gap: {transmission(gap_needed):.1e}")
print("tests ok")
```

Printed output:

```
write bias: 2.0 V; half-select bias: 1.0 V
half-select pulses N: 1e+06; ln N: 13.8155
bound on V0: 72.38 mV
bound per decade of time: 166.7 mV
pulses counted to switching at the bound: 1000001
pulses counted at V0 = 70 mV: 1600322
pulses counted at V0 = 80 mV: 268339
array side: 1024 cells; write passes for N: 489
relaxing cell: step 0.01, kept 0.9, peak progress 0.100
pulse 10 times longer: V0 below 62.0 mV
wire loss 0.1 V: V0 below 65.1 mV
random switching, both error targets: 1e-06
random switching: V0 below 33.1 mV
Monte Carlo write failures: 0.0102 (target 0.01)
Monte Carlo disturbed cells: 0.0982 (target 0.1)
V0 = 100 mV: cell limit at half-select 0.618 V
selector must then take: 0.382 V
TiO2 gap: z = 2, a = 0.3 nm, L = 3.0 nm
barrier: 1.0 eV; attempt rate: 1e+13 1/s
temperature: 300 K; kT: 25.85 meV
barrier lowering in the 3 nm gap: 0.100 eV per V
V0 of the 3 nm gap, isothermal: 258.5 mV
pulses survived, isothermal: 47.9
isothermal write time at 2 V: 2.75 s
exponential-law cell limit, 3 nm gap: -1.57 V
gap needed by field alone: 0.840 nm
barrier lowering in that gap: 0.357 eV per V
its switching time at 2 V: 6.30 ns
its switching time at 1 V: 6.30 ms
its zero-bias mean one-way hop time: 1.75 h
V0 for ten-year mean one-way hop time, same pulse: 52.0 mV
backward/forward hop ratio at 1 V: 1.0e-12
pulses survived at 358 K, 300 K pulse: 1.78e+04
assumed heating: 400 K at 2 V, 100 K at 1 V
heated 3 nm gap, write time: 57.6 ns
heated 3 nm gap, time at 1 V: 21.9 ms
heated 3 nm gap, pulses survived: 3.81e+05
heated 3 nm gap, effective V0: 77.8 mV
rough breakdown field (input): 3 MV/cm
field at 2 V, 3 nm gap: 6.7 MV/cm
field at 2 V, needed gap: 23.8 MV/cm
fields over breakdown: 2.2 and 7.9
electron barrier for tunnelling: 1.0 eV
WKB transmission at 1 V, 3 nm gap: 1.3e-09
WKB transmission at 1 V, needed gap: 3.2e-03
tests ok
```
